# Electron counting and dangling-bond filling on GaAs(001) beta2(2x4)

## Problem

The arsenic-rich GaAs(001) surface can take the beta2(2x4) structure. Let $x$ be the direction in which each top-layer As atom has its two bonds to Ga below, and let $y$ be the in-plane direction perpendicular to it. The surface cell is four lattice spacings long in $x$ and two in $y$, so a complete atomic plane has eight atoms per cell, arranged in four rows of two.

In beta2 the top plane keeps two adjacent rows of As. The two atoms of each row are joined by a bond along $y$, which makes two As dimers. The second plane keeps three of its four Ga rows. Below the missing Ga row, in the trench, two third-layer As atoms are exposed and form a third dimer.

1. Estimate how much As beyond a complete Ga plane makes such a surface a closed-shell system.
2. Count the dangling bonds and the electrons of beta2. Which dangling bonds can be filled?
3. Decide whether a partly occupied dangling-bond band remains, and what this means for pinning of the Fermi level.

The surface is clean and neutral, electrons are paired in spin, and each atom has four $sp^3$-like hybrids. A hybrid that points to no neighbour is a dangling bond.

## First estimate by scaling

Arsenic has five valence electrons and needs eight for a closed shell. Gallium has three to give. If bonds between As atoms are ignored, each As atom takes three electrons and each Ga atom supplies three. The electron requirement then scales with the difference between the numbers of As and Ga atoms.

Consider a slab with two equivalent faces, which the zincblende structure permits: the lower face is the upper one turned over and rotated by 90 degrees. The slab has $m$ complete Ga planes, $m-1$ complete As planes between them, and a fraction $\theta$ of an As plane outside each outermost Ga plane. A missing Ga atom affects the balance as an extra As atom does, so $\theta$ is defined as

$$\theta=\frac{\text{As atoms on top}+\text{Ga atoms missing}}{8}.$$

Per surface cell, and counting both faces,

$$N_{Ga}-N_{As}=8m-8(m-1)-16\theta=8-16\theta .$$

Half of this belongs to each face. With three electrons per atom, the estimated surplus per face is

$$S_{\rm est}=3(4-8\theta)=12-24\theta .$$

It vanishes at $\theta=1/2$. The first estimate is therefore half a plane of arsenic beyond a complete Ga plane, with missing Ga atoms counted as extra As. The slab then holds equal numbers of As and Ga atoms.

The energy scale can be estimated in the same spirit. A hybrid $h=\tfrac12(s+\sqrt3\,p)$ has the energy

$$\varepsilon=\tfrac14(E_s+3E_p),$$

because $s$ and $p$ on one free atom are not coupled. With rounded parameters of a common GaAs tight-binding set, and the bulk valence-band top as zero, this gives $\varepsilon_{As}=-1.31$ eV and $\varepsilon_{Ga}=2.08$ eV. The As dangling bond is lower, as expected for the more electronegative element, and the estimated separation is $2.08+1.31=3.39$ eV.

## Exact count

### Dangling bonds of beta2

Number the rows along $x$ so that possible top As rows are at 0, 2, 4, 6 and Ga rows at 1, 3, 5, 7, with period 8. The structure keeps As rows 2 and 4 and Ga rows 1, 3 and 5.

- Each of the four top As atoms has two bonds to Ga, one dimer bond and one dangling bond. This gives 4 As dangling bonds and 2 As-As bonds.
- A Ga atom in row 3 has As neighbours in rows 2 and 4 and two more below, so it is complete. A Ga atom in row 1 lacks its neighbour in row 0, and one in row 5 lacks its neighbour in row 6. Two rows of two atoms give 4 Ga dangling bonds.
- Each third-layer As atom below the missing row 7 has lost two Ga neighbours. One of the freed hybrids forms the trench dimer and the other dangles. This adds 2 As dangling bonds and 1 As-As bond.

Let $A$, $G$ and $D$ be the numbers of As dangling bonds, Ga dangling bonds and As-As bonds per cell. Then

$$A=6,\qquad G=4,\qquad D=3 .$$

### The surplus formula

Let $B$ be the number of Ga-As bonds. Each atom has four hybrids. A Ga-As bond uses one hybrid of each element and an As-As bond uses two As hybrids, so

$$4N_{As}=B+A+2D,\qquad 4N_{Ga}=B+G .$$

The surplus $S$ is the number of valence electrons minus the number needed to put two in every bond and two in every As dangling bond:

$$S=5N_{As}+3N_{Ga}-2B-2D-2A .$$

Inserting the hybrid counts gives

$$S=\tfrac54(B+A+2D)+\tfrac34(B+G)-2B-2D-2A .$$

The coefficient of $B$ is $\tfrac54+\tfrac34-2=0$. Complete Ga-As bonds drop out, so the bulk does not enter and the balance can be read at the surface alone. The other coefficients are $\tfrac54-2=-\tfrac34$ for $A$, $\tfrac34$ for $G$, and $\tfrac52-2=\tfrac12$ for $D$. Hence

$$S=\frac{3G-3A+2D}{4}.$$

The fractions 5/4 and 3/4 are the shares of an atom's electrons per hybrid. They are a way of bookkeeping and make no claim about where the charge sits.

For beta2,

$$S=\frac{12-18+6}{4}=0 .$$

Written out, the Ga dangling bonds bring $4\times\tfrac34=3$ electrons, the As dangling bonds $6\times\tfrac54=7.5$, and the As-As bonds $3\times\tfrac52=7.5$. The total is 18. Filling six As dangling bonds takes 12 and filling three As-As bonds takes 6, which is also 18. Nothing is left for the Ga dangling bonds.

The same balance holds in whole numbers for a nine-layer slab with beta2 on both faces and four surface cells in all. It contains 64 As and 56 Ga atoms, so it has $5\times64+3\times56=488$ electrons. Its 220 bonds and $4\times6=24$ As dangling bonds need $2(220+24)=488$.

### From a count to an occupation

The count shows that this filling is possible. The electrons adopt it if the levels have the right order. Suppose first that hybrids couple only across bonds. With $\Delta=(\varepsilon_{Ga}-\varepsilon_{As})/2>0$, mean energy $\bar\varepsilon$ and coupling strength $V$, a Ga-As bond has the levels

$$E_\pm=\bar\varepsilon\pm\sqrt{\Delta^2+V^2}.$$

Since the root exceeds $\Delta$, $E_-$ lies below $\bar\varepsilon-\Delta=\varepsilon_{As}$, and $E_+$ lies above $\bar\varepsilon+\Delta=\varepsilon_{Ga}$. An As-As bond with coupling strength $V'$ has levels $\varepsilon_{As}\mp V'$, one below and one above the As dangling bond. The lowest $B+D+A$ levels are therefore the bonding levels and the As dangling bonds. With $S=0$ they are all doubly occupied, and the Ga dangling bonds are empty.

In the real crystal, hybrids on the same atom also couple, and the levels broaden into bands. These bands could overlap, in which case the count would not prevent a metal. The gap must be calculated.

### Bands of the slab

The nine-layer slab was treated with a nearest-neighbour $sp^3s^*$ tight-binding model. Its atomic levels are fixed, without self-consistency or spin-orbit coupling. The positions follow from springs that favour the bulk bond length, tetrahedral angles at fourfold atoms, angles of 120 degrees at threefold Ga and angles of 100 degrees at threefold As. A weak pull towards the starting positions is added. These preferred angles are inputs, not results.

At the four wavevectors sampled, the highest filled level lies at $-0.24$ eV and the lowest empty one at 1.38 eV, with 244 doubly filled states below the gap. The slab gap is 1.62 eV, against 1.54 eV for the bulk model. Averaged over the sampled wavevectors, the As dangling hybrids hold 1.73 to 1.78 electrons each and the Ga ones 0.16 to 0.17. These populations differ from 2 and 0 because filled band states contain some Ga dangling hybrid, and empty band states contain some As dangling hybrid. "Filled" and "empty" describe the bands, and within this model and sampling no band is partly occupied.

The gap needs careful reading. In a thick crystal the filled states must reach the bulk valence-band top at 0 eV, which the thin slab does not do. The empty level also shifts with thickness. It lies at 1.38 eV for nine layers, 0.16 eV below the bulk conduction edge, at 1.41 eV for thirteen layers, and at 1.46 eV in slabs of 16 and 32 layers with one reconstructed face and a passivated back, where about three quarters of its weight stays in the top four layers. For a thick crystal the model thus gives an empty surface level about 0.09 eV below the bulk conduction edge and a gap of about 1.46 eV. The level also depends on the springs: stiffer angle springs at threefold Ga, which bring its angle sum to 355 degrees, lift the nine-layer level to 1.50 eV. Whether an empty surface level lies inside the bulk gap is therefore not settled by this model. In the nine-layer slab the lowest empty state has a weight of 0.22 on Ga dangling hybrids and none, to two decimals, on As ones. The highest filled state has a weight of 0.33 on As dangling hybrids and none, to the same accuracy, on Ga ones. Both edge states thus spread well beyond the dangling hybrids.

### Why the shape of the surface matters

With dimers formed but no further relaxation, the gap is 0.85 eV at three of the four wavevectors. The relaxed value of 1.62 eV includes one more wavevector, which can reduce a gap but not increase it, so the widening is not due to the sampling.

The direction of the change follows from the hybrids. Let three equivalent back-bond hybrids each have an $s$ share $\sigma$, and let $c$ be the cosine of the angle between them. Their orthogonality requires

$$\sigma+(1-\sigma)c=0\quad\Rightarrow\quad\sigma=\frac{-c}{1-c}.$$

The dangling hybrid receives the remaining $s$ share $f=1-3\sigma$, and its energy is $fE_s+(1-f)E_p$. At the tetrahedral angle $c=-1/3$, so $\sigma=1/4$ and $f=1/4$. For a planar atom $c=-1/2$, so $\sigma=1/3$ and $f=0$. The dangling hybrid is then a pure $p$ orbital. Since $E_p>E_s$, flattening a Ga atom raises its empty level. Angles smaller than tetrahedral do the opposite and lower the filled As level.

In the slab the sum of the three bond angles at threefold Ga rises from 323.1 to 340.5 degrees, where a planar atom would have 360. The separate contributions of Ga and As to the wider gap were not computed.

## Comparison of estimate and exact result

In beta2 four As atoms lie on top and two Ga atoms are missing, so $\theta=6/8=0.75$. The first estimate was 0.50, which is one third too low relative to the exact value. For beta2 it gives $S_{\rm est}=12-18=-6$, a shortage of six electrons per cell.

The error can be traced. Subtracting the two hybrid counts gives

$$G-A=4(N_{Ga}-N_{As})+2D .$$

For one face $N_{Ga}-N_{As}=4-8\theta$, so $G-A=16-32\theta+2D$. Putting this into the surplus formula yields

$$S=\tfrac34(16-32\theta+2D)+\tfrac12D=12-24\theta+2D .$$

The estimate lacks the term $2D$. Two As atoms that share a bond both count its two electrons towards their closed shells, so each As-As bond saves two electrons. Three dimers save six, which is the shortage found above. Neutral closed shells require

$$\theta=\frac12+\frac{D}{12},$$

and $D=3$ gives 0.75. Dimerization is therefore part of the electron balance as well as a way to reduce the number of dangling bonds.

The energy estimate has the right sign but about twice the size: 3.39 eV between free tetrahedral hybrids, against a slab gap of 1.62 eV. Free hybrids leave out the coupling to back bonds and the bulk bands, whose own gap of 1.54 eV limits the gap of a thick crystal.

## Two other surfaces

**Three dimers on a complete Ga plane.** This is the beta1 structure. It has six As atoms on top and no missing Ga, so $\theta=0.75$ and $D=3$, and again $S=0$. Removing one top dimer and the two Ga atoms of one row turns it into beta2. Two As and two Ga atoms leave together, and the trench dimer replaces the lost one, so neither $\theta$ nor $D$ changes. Counting permits both structures. A choice between them needs total energies.

**A complete layer of As dimers.** Here $\theta=1$, $A=8$, $G=0$ and $D=4$, so

$$S=\frac{-24+8}{4}=-4 .$$

The eight dangling bonds could hold 16 electrons but receive 12. If all dimers are alike, the smallest surface cell contains one dimer, with three electrons in two dangling bonds. An odd number of electrons per cell cannot fill paired bands completely, so one band is partly occupied.

The corresponding nine-layer slab, with dimers but no further relaxation, has 592 electrons and needs 608. The shortage of 16 is four for each of four cells. At three wavevectors the bands, folded into the large slab cell, overlap by 0.028 eV at the actual filling, while a gap of 1.26 eV opens at the filling that the slab lacks. The size of the overlap depends on the cell used for folding, so only its presence matters here. The clear gap thus sits where the As dangling bonds would be full.

## Consequence for pinning

On ideal beta2 the Fermi level can move between the filled and empty bands without changing the surface charge, apart from thermal excitation. For the slab gap, the factor $\exp(-E_g/2k_BT)$ is $2.6\times10^{-14}$ at 300 K. The ideal surface therefore does not hold the Fermi level near mid-gap. In n-type material its empty surface level, if it lies below the bulk conduction edge, can take up some electrons. The upward band bending this causes also raises the level, so the filling nearly stops once the level has risen to the Fermi level or a few $k_BT$ above it. With the level 0.16 eV below the edge and the doping used below, the bending stops between about 0.2 eV for a dispersive surface band and 0.35 eV for a flat level, and a level nearer the edge gives less. The Fermi level stays well above mid-gap. Defects that disturb the electron balance may hold the Fermi level near mid-gap.

To find how many are needed, take n-type material with donor density $N=10^{18}$ cm$^{-3}$, relative permittivity 13 and an upward band bending $\phi=0.7$ eV, about half the gap. If a layer of width $W$ is emptied of electrons, Poisson's equation gives $\phi=e^2NW^2/2\epsilon$. The charge per area, in units of $e$, is

$$N_s=NW=\frac{\sqrt{2\epsilon N\phi}}{e}=3.17\times10^{12}\ \text{cm}^{-2}.$$

The mobile electrons at the edge of the layer reduce this slightly. In Boltzmann statistics the local bending $w$ obeys $w''=(e^2N/\epsilon)(1-e^{-w/k_BT})$. Multiplying by $w'$ and integrating from the bulk, where $w=w'=0$, replaces $\phi$ in the formula by $\phi-k_BT(1-e^{-\phi/k_BT})$. The result is $3.11\times10^{12}$ cm$^{-2}$, 2 percent lower.

Eight surface sites of area $a^2/2$ make a cell of area $4a^2$. With $a=0.565$ nm there are $7.83\times10^{13}$ cells per cm$^2$, and

$$\frac{3.17\times10^{12}}{7.83\times10^{13}}=0.040 .$$

One singly charged acceptor defect in 25 cells is enough, provided its level lies low enough to be occupied at this band bending. The complete dimer layer needs no defects. It has four empty places per cell, and filling about 1 percent of them supplies the same charge. The band bending it actually produces depends on the energy of its partly occupied band, which need not lie near mid-gap.

## The real surface

The lattice constant and permittivity are rough values for GaAs, and the doping is typical of a heavily doped n-type layer. At this density the electrons are degenerate, so the Boltzmann correction indicates a size and no more. The model's bulk gap is somewhat above the real room-temperature value of roughly 1.4 eV.

The fixed atomic levels are a further simplification, since charge on As raises its levels and loss of charge on Ga lowers them. Raising all threefold As atoms by 0.3 eV and lowering all threefold Ga atoms by 0.3 eV, with positions held fixed, leaves a gap of 1.34 eV at three wavevectors. The size of this shift was chosen, not calculated.

The assumption that real surfaces break most directly is perfect order. By the surplus formula, which assumes that no Ga-Ga bonds form, losing a whole top dimer leaves four electrons over, while breaking a dimer bond leaves a shortage of two. A dimer that only moves to another place, with its bond intact, changes neither $\theta$ nor $D$ and keeps the balance. Steps and kinks disturb the balance if they change $12-24\theta+2D$. At the doping used above, acceptor defects in a few percent of the cells can move the Fermi level by half the gap, if their levels lie low enough. Lighter doping needs fewer defects and heavier doping more. A deposited metal changes the problem further: it can break the dimers, form new bonds and bring metal states into the gap. The zero surplus of clean beta2 is therefore no prediction of the barrier at a metal contact. The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Counts per (2x4) cell: As DB, Ga DB, As-As bonds, surplus electrons
  beta2: 6, 4, 3, +0
  beta1: 6, 4, 3, +0
  full As dimer layer: 8, 0, 4, -4
  one dimer on full Ga: 2, 12, 1, +8
beta2 share of Ga DBs: 3.00 electrons
beta2 share of As DBs: 7.50 electrons
beta2 share of As-As bonds: 7.50 electrons
beta2 needed, As DBs + As-As bonds: 12 + 6 electrons
Nine-layer slab: 64 As, 56 Ga, 220 bonds
Slab electrons: 488; needed for bonds and As DBs: 488
Lattice constant (rough input): 0.565 nm; bond length 0.2447 nm
Free sp3 hybrid level, As: -1.31 eV
Free sp3 hybrid level, Ga: 2.08 eV
Bulk gap of the model at zone centre: 1.54 eV
Angle sum at threefold Ga: 323.1 deg before, 340.5 deg after relaxation
Highest filled level: -0.24 eV; lowest empty: 1.38 eV
Slab gap, relaxed: 1.62 eV (4 wavevectors)
Population of As dangling hybrids: 1.73 to 1.78 electrons
Population of Ga dangling hybrids: 0.16 to 0.17 electrons
Highest filled state, weight on As DBs 0.33, on Ga DBs 0.00
Lowest empty state, weight on As DBs 0.00, on Ga DBs 0.22
Full dimer layer: 592 electrons present, 608 needed
  level spacing at actual filling: -0.028 eV (<= 0: overlap)
  gap at the filling it would need: 1.26 eV
Gap with dimers but no further relaxation: 0.85 eV
Same at zone centre, 9 layers: 0.87 eV; 13 layers: 0.93 eV
Relaxed gap, threefold As raised and Ga lowered by 0.3 eV: 1.34 eV
Thermal factor exp(-gap/2kT) at 300 K: 2.6e-14
Doping 1e+18 cm^-3, band bending 0.7 eV, permittivity 13
Depletion charge: 3.17e+12 e/cm2; with mobile electrons 3.11e+12 e/cm2
Density of (2x4) cells: 7.83e+13 cm^-2
Cells needing one acceptor defect: 4.0 percent
```
